# Why d15 grows near the tetragonal–orthorhombic transition while d33 does not: test program

```python
"""
Result under test: in a stress-free tetragonal ferroelectric, P = (0, 0, P3),
    d15 = Q44 * eta11 * P3      (rotation of P)
    d33 = 2 * Q11 * eta33 * P3  (extension of P)
where eta = dP/dE = permittivity - eps0 at constant stress. The rotation
stiffness 1/eta11 contains only the anisotropy of the Landau energy and
vanishes at the stability limit towards tilted phases; 1/eta33 does not.

Symbols: P polarization (C/m^2), E field (V/m), s1, s3, s5 stresses (Pa),
x1, x3 normal strains, x5 engineering shear strain (twice the tensor shear),
a1, a11, a12, a111, a112, a123 stress-free Landau coefficients (SI),
Q11, Q12, Q44 electrostriction (m^4/C^2), S44 shear compliance
at constant polarization (1/Pa).
Coefficients are rough rounded values in the regime of barium titanate.
Normal stresses are only used to define strains and are then set to zero,
so the normal elastic compliances are not needed.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0, k as k_boltzmann
from scipy.optimize import brentq, minimize_scalar

Q11, Q12, Q44 = 0.11, -0.045, 0.06
S44 = 1.0e-11
A1_SLOPE, A1_TEMP = 3.3e5, 381.0
A11_SLOPE, A11_BASE = 4.7e6, -2.0e8
A111_SLOPE, A111_BASE = -5.5e7, 2.8e9
REF_TEMP = 393.0
A12, A112, A123 = 3.2e8, 4.5e9, 4.9e9


def landau(temp):
    return np.array([A1_SLOPE * (temp - A1_TEMP),
                     A11_SLOPE * (temp - REF_TEMP) + A11_BASE,
                     A12,
                     A111_SLOPE * (temp - REF_TEMP) + A111_BASE,
                     A112, A123])


# Symbolic Gibbs energy; strains and equations of state are its derivatives.
p1, p2, p3, s1, s3, s5 = sp.symbols("p1 p2 p3 s1 s3 s5", real=True)
c1, c11, c12, c111, c112, c123 = sp.symbols("c1 c11 c12 c111 c112 c123")
u, v, w = p1**2, p2**2, p3**2
gibbs = (c1 * (u + v + w) + c11 * (u**2 + v**2 + w**2)
         + c12 * (u * v + v * w + w * u) + c111 * (u**3 + v**3 + w**3)
         + c112 * (u**2 * (v + w) + v**2 * (u + w) + w**2 * (u + v))
         + c123 * u * v * w
         - s1 * (Q11 * u + Q12 * (v + w)) - s3 * (Q11 * w + Q12 * (u + v))
         - s5 * Q44 * p1 * p3 - S44 * s5**2 / 2)
pol = (p1, p2, p3)
coef = (c1, c11, c12, c111, c112, c123)
no_normal_stress = {s1: 0, s3: 0}
g0 = gibbs.subs(no_normal_stress)
args = (*pol, s5, *coef)
energy_fn = sp.lambdify(args, g0, "numpy")
grad_fn = sp.lambdify(args, [sp.diff(g0, q) for q in pol], "numpy")
hess_fn = sp.lambdify(args, sp.hessian(g0, pol).tolist(), "numpy")
strain_fn = sp.lambdify(
    args, [-sp.diff(gibbs, s).subs(no_normal_stress) for s in (s1, s3, s5)],
    "numpy")


def solve_state(c, field=(0, 0, 0), shear_stress=0.0, start=(0, 0, 0.27)):
    """Newton solution of dG/dP = E, starting from the tetragonal well."""
    p = np.array(start, float)
    for _ in range(80):
        g = np.array(grad_fn(*p, shear_stress, *c), float) - np.array(field)
        h = np.array(hess_fn(*p, shear_stress, *c), float)
        step = np.linalg.solve(h, g)
        p = p - step
        if np.max(np.abs(step)) < 1e-14:
            return p
    raise RuntimeError("equation of state did not converge")


def measured(c, direction, size=100.0):
    """Central differences dP/dE and d(x1,x3,x5)/dE along a unit vector."""
    n = np.array(direction, float)
    base = solve_state(c)
    plus = solve_state(c, size * n, start=base)
    minus = solve_state(c, -size * n, start=base)
    dx = (np.array(strain_fn(*plus, 0.0, *c))
          - np.array(strain_fn(*minus, 0.0, *c))) / (2 * size)
    return (plus - minus) / (2 * size), dx


def formulas(c):
    """Closed forms: P3, 1/eta11, 1/eta33, d15, d33, d31."""
    a1, a11, a12, a111, a112, _ = c
    x = (-a11 + np.sqrt(a11**2 - 3 * a1 * a111)) / (3 * a111)
    k_rot = 2 * (a12 - 2 * a11) * x + 2 * (a112 - 3 * a111) * x**2
    k_ext = 8 * a11 * x + 24 * a111 * x**2
    p = np.sqrt(x)
    return (p, k_rot, k_ext, Q44 * p / k_rot, 2 * Q11 * p / k_ext,
            2 * Q12 * p / k_ext)


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Phase energies: minimum along each symmetry direction.
def phase(temp, direction):
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    c = landau(temp)
    best = minimize_scalar(lambda r: energy_fn(*(r * n), 0.0, *c),
                           bounds=(0.1, 0.5), method="bounded",
                           options={"xatol": 1e-10})
    return best.fun, best.x * n


T_TO = brentq(lambda t: phase(t, (1, 0, 1))[0] - phase(t, (0, 0, 1))[0],
              265, 310)
c_to = landau(T_TO)
g_tet, p_tet = phase(T_TO, (0, 0, 1))
g_ort, p_ort = phase(T_TO, (1, 0, 1))
assert phase(T_TO, (1, 1, 1))[0] > g_tet and g_tet < 0
for p_min in (p_tet, p_ort):  # both are true minima: first-order transition
    h = np.array(hess_fn(*p_min, 0.0, *c_to), float)
    assert np.linalg.eigvalsh(h).min() > 0


def transverse_curvature(temp):
    c = landau(temp)
    return hess_fn(*solve_state(c), 0.0, *c)[0][0]


T_LIMIT = brentq(transverse_curvature, 180, 300)
assert T_LIMIT < T_TO
assert close(transverse_curvature(T_LIMIT + 1)
             / transverse_curvature(T_LIMIT + 2), 0.5, 0.03)
h_limit = np.array(hess_fn(*solve_state(landau(T_LIMIT)), 0.0,
                           *landau(T_LIMIT)), float)
assert abs(h_limit[1, 1]) < 1e-5 * h_limit[2, 2]  # both transverse modes soften
assert formulas(landau(T_LIMIT))[2] > 1e8

# Closed forms against the solved equation of state, over the whole range.
temperatures = [380.0, 360.0, 340.0, 320.0, 298.0, T_TO, 260.0, 245.0]
rows = []
for temp in temperatures:
    c = landau(temp)
    p, k_rot, k_ext, d15, d33, d31 = formulas(c)
    dp_a, dx_a = measured(c, (1, 0, 0))
    dp_c, dx_c = measured(c, (0, 0, 1))
    assert close(solve_state(c)[2], p, 1e-9)
    assert close(dp_a[0], 1 / k_rot, 1e-4)
    assert close(dp_c[2], 1 / k_ext, 1e-4)
    assert close(dx_a[2], d15, 1e-4)
    assert close(dx_c[1], d33, 1e-4) and close(dx_c[0], d31, 1e-4)
    up = solve_state(c, shear_stress=1e3)[0]
    down = solve_state(c, shear_stress=-1e3)[0]
    assert close((up - down) / 2e3, d15, 1e-4)  # direct effect
    rows.append((temp, p, dp_a[0], dp_c[2], dx_a[2], dx_c[1]))
warm, at_to = rows[1], rows[5]
assert rows[0][5] > rows[0][4]      # extension wins near the cubic phase
assert at_to[4] > warm[4] and at_to[5] < warm[5]

# Room-temperature case.
T_USE = 298.0
c = landau(T_USE)
P, K_ROT, K_EXT, D15, D33, D31 = formulas(c)
a1, a11, a12, a111, a112, a123 = c
aniso4 = 2 * (a12 - 2 * a11) * P**2
aniso6 = 2 * (a112 - 3 * a111) * P**4


def energy_at_angle(theta):
    return energy_fn(P * np.sin(theta), 0.0, P * np.cos(theta), 0.0, *c)


dth = 1e-3
curv = (energy_at_angle(dth) - 2 * energy_at_angle(0)
        + energy_at_angle(-dth)) / dth**2
assert close(curv / P**2, K_ROT, 1e-3)


# Rotation alone: length of P frozen, only the angle may respond.
def torque(theta, field):
    g = grad_fn(P * np.sin(theta), 0.0, P * np.cos(theta), 0.0, *c)
    return (g[0] - field) * np.cos(theta) - g[2] * np.sin(theta)


small = 1e3
tilt = brentq(torque, -0.01, 0.01, args=(small,), xtol=1e-15)
d15_frozen = Q44 * P**2 * np.sin(tilt) * np.cos(tilt) / small
assert close(d15_frozen, D15, 1e-4)

# Length change is quadratic in the transverse field.
len1 = np.linalg.norm(solve_state(c, (5e4, 0, 0))) - P
len2 = np.linalg.norm(solve_state(c, (1e5, 0, 0))) - P
assert close(len2 / len1, 4.0, 0.03)

# Shrink only the anisotropy that enters 1/eta11: d15 must grow, P3 and d33
# must not move. With a123 unchanged the tetragonal state is only metastable
# here, so this tests its local response.
LAMBDA = 0.2
c_soft = c.copy()
c_soft[2] = 2 * a11 + LAMBDA * (a12 - 2 * a11)
c_soft[4] = 3 * a111 + LAMBDA * (a112 - 3 * a111)
d15_soft = measured(c_soft, (1, 0, 0))[1][2]
d33_soft = measured(c_soft, (0, 0, 1))[1][1]
assert close(solve_state(c_soft)[2], P, 1e-9)
assert close(d15_soft, D15 / LAMBDA, 1e-3) and close(d33_soft, D33, 1e-4)


# Shear clamping: find the stress that keeps x5 = 0 under a field.
def shear_strain(stress):
    p = solve_state(c, (small, 0, 0), stress)
    return strain_fn(*p, stress, *c)[2]


hold = brentq(shear_strain, -1e6, 0.0, xtol=1e-6)
eta_clamped = solve_state(c, (small, 0, 0), hold)[0] / small
assert close(1 / eta_clamped, K_ROT + Q44**2 * P**2 / S44, 1e-3)


# Longitudinal response of an obliquely cut crystal.
def oblique_measured(coeffs, phi):
    s, co = np.sin(phi), np.cos(phi)
    dx = measured(coeffs, (s, 0, co))[1]
    return s * s * dx[0] + co * co * dx[1] + s * co * dx[2]


def oblique_formula(coeffs, phi):
    _, _, _, d15, d33, d31 = formulas(coeffs)
    return np.cos(phi) * (d33 * np.cos(phi)**2
                          + (d31 + d15) * np.sin(phi)**2)


for deg in (15, 40, 65):
    f = np.radians(deg)
    assert close(oblique_measured(c, f), oblique_formula(c, f), 1e-3)


def cut_condition(temp):
    _, _, _, d15, d33, d31 = formulas(landau(temp))
    return d31 + d15 - 1.5 * d33


T_CUT = brentq(cut_condition, 300, 360)
grid = np.radians(np.arange(0, 81))
best_above = np.argmax([oblique_measured(landau(T_CUT + 5), f) for f in grid])
best_below = np.argmax([oblique_measured(landau(T_CUT - 5), f) for f in grid])
assert best_above == 0 and best_below > 3
cut = minimize_scalar(lambda f: -oblique_measured(c, f),
                      bounds=(0.1, 1.4), method="bounded")

# Sizes of neglected effects. The nonlinearities hold for a uniform domain that
# does not switch, even where the field exceeds the coercive field. The thermal
# tilt is for a stress-free cube without depolarizing fields.
DRIVE, STRONG = 5e4, 5e5            # V/m
COERCIVE, BREAKDOWN = 1e5, 5e6      # V/m, rough
REVERSED, SWEPT, EDGE = 0.05, 0.01, 10e-9
p_drive = solve_state(c, (DRIVE, 0, 0))
x_drive = strain_fn(*p_drive, 0.0, *c)[2]
p_strong = solve_state(c, (STRONG, 0, 0))
x_strong = strain_fn(*p_strong, 0.0, *c)[2]
drift = (np.log(formulas(landau(T_USE + 1))[3])
         - np.log(formulas(landau(T_USE - 1))[3])) / 2
thermal_tilt = np.sqrt(k_boltzmann * T_USE / (K_ROT * P**2 * EDGE**3))

print("INPUTS (rough, barium titanate regime; T in K)")
print(f"a1 = {A1_SLOPE:.2e}*(T-{A1_TEMP:.0f}) J m/C^2")
print(f"a11 = {A11_SLOPE:.2e}*(T-{REF_TEMP:.0f}) + ({A11_BASE:.2e}) J m^5/C^4")
print(f"a111 = {A111_SLOPE:.2e}*(T-{REF_TEMP:.0f}) + {A111_BASE:.2e} J m^9/C^6")
print(f"a12 = {A12:.2e} J m^5/C^4")
print(f"a112 = {A112:.2e}, a123 = {A123:.2e} J m^9/C^6")
print(f"Q11, Q12, Q44 = {Q11}, {Q12}, {Q44} m^4/C^2")
print(f"S44 = {S44*1e12:.1f} 1/TPa")
print(f"Tetragonal-orthorhombic transition: {T_TO:.1f} K")
print(f"Tetragonal stability limit: {T_LIMIT:.1f} K")
print("T(K) P3(uC/cm2) eps11/eps0 eps33/eps0 d15(pm/V) d33(pm/V)")
for t, p, e1, e3, da, dc in rows:
    print(f"{t:.1f} {p*100:.2f} {e1/epsilon_0+1:.0f} "
          f"{e3/epsilon_0+1:.0f} {da*1e12:.0f} {dc*1e12:.0f}")
print("Factors from 360 K to the transition:")
print(f"P3 {at_to[1]/warm[1]:.3f}, eta11 {at_to[2]/warm[2]:.3f}, "
      f"eta33 {at_to[3]/warm[3]:.3f}")
print(f"d15 {at_to[4]/warm[4]:.3f}, d33 {at_to[5]/warm[5]:.3f}")
print(f"AT {T_USE:.0f} K")
print(f"a1 = {a1:.3e} J m/C^2, a11 = {a11:.3e} J m^5/C^4")
print(f"a111 = {a111:.3e} J m^9/C^6")
print(f"P3 = {P:.4f} C/m^2")
print(f"Fourth-order anisotropy term: {aniso4:.3e} m/F")
print(f"Sixth-order anisotropy term: {aniso6:.3e} m/F")
print(f"Rotation stiffness 1/eta11: {K_ROT:.3e} m/F")
print(f"Extension stiffness 1/eta33: {K_EXT:.3e} m/F")
print(f"d15, d33, d31 = {D15*1e12:.1f}, {D33*1e12:.1f}, {D31*1e12:.1f} pm/V")
print(f"d15 with length of P frozen: {d15_frozen*1e12:.1f} pm/V")
print(f"Anisotropy times {LAMBDA}: d15 {d15_soft*1e12:.0f}, "
      f"d33 {d33_soft*1e12:.1f} pm/V")
print(f"Best cut: {np.degrees(cut.x):.1f} deg, {-cut.fun*1e12:.0f} pm/V")
print(f"Best cut leaves polar axis below {T_CUT:.1f} K")
print(f"Drive {DRIVE/1e5:.1f} kV/cm: tilt "
      f"{np.degrees(np.arctan2(p_drive[0], p_drive[2])):.3f} deg")
print(f"Shear strain at drive: {x_drive:.3e}")
print(f"Relative length change of P: {np.linalg.norm(p_drive)/P-1:.2e}")
print("NEGLECTED EFFECTS")
print(f"Nonlinearity at drive: {100*(x_drive/DRIVE/D15-1):.3f} %")
print(f"Nonlinearity at {STRONG/1e5:.0f} kV/cm: "
      f"{100*(x_strong/STRONG/D15-1):.2f} %")
print(f"eps0/eta11 = {100*epsilon_0*K_ROT:.3f} %, "
      f"eps0/eta33 = {100*epsilon_0*K_EXT:.2f} %")
print(f"Shear-clamped eps11/eps0: {eta_clamped/epsilon_0+1:.0f}")
print(f"Reversed domains {100*REVERSED:.0f} %: d15 times {1-2*REVERSED:.2f}")
print(f"P1 at drive: {p_drive[0]*100:.3f} uC/cm2")
print(f"P1 from {100*SWEPT:.0f} % swept 90-deg domains: "
      f"{SWEPT*P*100:.3f} uC/cm2")
print(f"Temperature drift of d15: {100*drift:.2f} %/K")
print(f"Thermal tilt, {EDGE*1e9:.0f} nm cube: "
      f"{np.degrees(thermal_tilt):.2f} deg rms per axis")
print(f"Rough coercive field {COERCIVE/1e5:.0f} kV/cm, "
      f"drive/coercive {DRIVE/COERCIVE:.2f}")
print(f"Rough breakdown {BREAKDOWN/1e5:.0f} kV/cm, "
      f"drive/breakdown {DRIVE/BREAKDOWN:.3f}")
print("tests ok")
```

Output:

```
INPUTS (rough, barium titanate regime; T in K)
a1 = 3.30e+05*(T-381) J m/C^2
a11 = 4.70e+06*(T-393) + (-2.00e+08) J m^5/C^4
a111 = -5.50e+07*(T-393) + 2.80e+09 J m^9/C^6
a12 = 3.20e+08 J m^5/C^4
a112 = 4.50e+09, a123 = 4.90e+09 J m^9/C^6
Q11, Q12, Q44 = 0.11, -0.045, 0.06 m^4/C^2
S44 = 10.0 1/TPa
Tetragonal-orthorhombic transition: 282.2 K
Tetragonal stability limit: 235.6 K
T(K) P3(uC/cm2) eps11/eps0 eps33/eps0 d15(pm/V) d33(pm/V)
380.0 22.39 2090 1053 249 459
360.0 24.43 2004 503 260 239
340.0 25.42 2179 333 294 164
320.0 26.01 2552 249 353 126
298.0 26.45 3317 195 466 100
282.2 26.68 4347 169 616 87
260.0 26.93 8129 143 1163 74
245.0 27.06 20908 129 3006 67
Factors from 360 K to the transition:
P3 1.092, eta11 2.170, eta33 0.335
d15 2.370, d33 0.366
AT 298 K
a1 = -2.739e+07 J m/C^2, a11 = -6.465e+08 J m^5/C^4
a111 = 8.025e+09 J m^9/C^6
P3 = 0.2645 C/m^2
Fourth-order anisotropy term: 2.257e+08 m/F
Sixth-order anisotropy term: -1.917e+08 m/F
Rotation stiffness 1/eta11: 3.406e+07 m/F
Extension stiffness 1/eta33: 5.810e+08 m/F
d15, d33, d31 = 466.0, 100.2, -41.0 pm/V
d15 with length of P frozen: 466.0 pm/V
Anisotropy times 0.2: d15 2330, d33 100.2 pm/V
Best cut: 48.7 deg, 187 pm/V
Best cut leaves polar axis below 337.2 K
Drive 0.5 kV/cm: tilt 0.318 deg
Shear strain at drive: 2.330e-05
Relative length change of P: 8.36e-06
NEGLECTED EFFECTS
Nonlinearity at drive: 0.013 %
Nonlinearity at 5 kV/cm: 1.37 %
eps0/eta11 = 0.030 %, eps0/eta33 = 0.51 %
Shear-clamped eps11/eps0: 1907
Reversed domains 5 %: d15 times 0.90
P1 at drive: 0.147 uC/cm2
P1 from 1 % swept 90-deg domains: 0.265 uC/cm2
Temperature drift of d15: -1.52 %/K
Thermal tilt, 10 nm cube: 2.38 deg rms per axis
Rough coercive field 1 kV/cm, drive/coercive 0.50
Rough breakdown 50 kV/cm, drive/breakdown 0.010
tests ok
```
